# Ideal Streaming Velocity in a Kane Nonparabolic Band

## Problem

At low temperature, an electron in a polar semiconductor may accelerate almost freely until it has enough energy to emit an optical phonon. In ideal one-dimensional streaming the electron starts at rest in an isotropic band $E(p)$, with $E(0)=0$ and $E$ increasing up to the phonon energy $\hbar\omega$. A constant force of magnitude $eF$ accelerates it without collisions. When $E=\hbar\omega$ it emits one phonon at once, returns to $p=0$, and repeats the cycle. Here $p$ is crystal momentum, $F$ is the magnitude of the field, $e>0$, and velocities are counted positive along the force.

(a) Show that the time-averaged velocity is $\bar v=\hbar\omega/p_0$, where $E(p_0)=\hbar\omega$, whatever the shape of the band below threshold.

(b) For the Kane band

$$E(1+\alpha E)=\frac{p^2}{2m},$$

find $\bar v$ and its fractional reduction relative to a parabolic band with the same band-edge mass $m$ and the same $\hbar\omega$. Examine weak and strong nonparabolicity.

(c) Find the peak velocity. Is the mean still half the peak, as in a parabolic band?

(d) Evaluate the results for $m=0.20$ electron masses, $\hbar\omega=90$ meV, $\alpha=0.20\ \mathrm{eV^{-1}}$ and $F=10$ kV/cm. These are round values in the regime of electrons in n-type GaN.

(e) Real emission takes time, and other collisions interrupt the flight. Generalize (a) to a steady state with such processes, and judge whether the reduction found in (d) matters beside them.

## Solution

### (a) The mean velocity for a general band

The crystal momentum obeys $dp/dt=eF$. It therefore grows linearly from zero to $p_0$, and the period is

$$T=\frac{p_0}{eF}.$$

The velocity is $v=dE/dp$. Replacing $dt$ by $dp/(eF)$ gives the distance covered in one period:

$$L=\int_0^T v\,dt=\frac{1}{eF}\int_0^{p_0}\frac{dE}{dp}\,dp
=\frac{E(p_0)-E(0)}{eF}=\frac{\hbar\omega}{eF}.$$

This is the work-energy theorem: the force must do work $\hbar\omega$ before the phonon can be emitted. Emission takes no time and adds no distance, so

$$\bar v=\frac LT=\frac{\hbar\omega/(eF)}{p_0/(eF)}=\frac{\hbar\omega}{p_0}.$$

The field cancels because a stronger field shortens the path and the period by the same factor. The band shape enters through one number, the threshold momentum.

### (b) The Kane band

Let $a=\alpha\hbar\omega$. Setting $E=\hbar\omega$ in the dispersion gives

$$\frac{p_0^2}{2m}=\hbar\omega(1+a),\qquad
p_0=\sqrt{2m\hbar\omega(1+a)}.$$

Hence

$$\bar v=\frac{\hbar\omega}{\sqrt{2m\hbar\omega(1+a)}}
=\sqrt{\frac{\hbar\omega}{2m(1+a)}}.$$

The parabolic value is obtained with $a=0$: $\bar v_{\rm par}=\sqrt{\hbar\omega/(2m)}$. The ratio and the fractional reduction are

$$\frac{\bar v}{\bar v_{\rm par}}=\frac1{\sqrt{1+a}},\qquad
R_v=1-\frac1{\sqrt{1+a}}.$$

The distance $L$ is the same in both bands. The reduction comes entirely from the period, which is longer by $\sqrt{1+a}$ because more momentum is needed to reach the same energy.

For $a\ll1$, $(1+a)^{-1/2}=1-a/2+O(a^2)$, so $R_v\simeq a/2$. For $a\gg1$,

$$\bar v\to\sqrt{\frac{\hbar\omega}{2m\alpha\hbar\omega}}=\frac1{\sqrt{2m\alpha}}.$$

In this limit most of the flight takes place where $\alpha E\gg1$. There the dispersion becomes $\alpha E^2\simeq p^2/2m$, or $E\simeq p/\sqrt{2m\alpha}$, which is a band of constant velocity. This is a limit of the Kane formula; a real band need not follow that formula so far from its edge.

The Kane form itself follows from a two-band model. Take a gap $G$ and the Hamiltonian

$$H=\begin{pmatrix}G/2&\sqrt{G/2m}\,p\\ \sqrt{G/2m}\,p&-G/2\end{pmatrix}.$$

Its upper eigenvalue, written as $E+G/2$, satisfies $(E+G/2)^2=G^2/4+Gp^2/2m$. Expanding the square and cancelling $G^2/4$ leaves $E^2+GE=Gp^2/2m$. Division by $G$ gives the Kane band with $\alpha=1/G$. Here $G$ is a model parameter: $\alpha=0.20\ \mathrm{eV^{-1}}$ corresponds to $G=5$ eV, not to the GaN gap of about 3.4 eV, because this matrix omits the free-electron term and the other bands. The common estimate $\alpha\simeq(1-m/m_0)^2/E_g$, with $m_0$ the free-electron mass and $E_g$ the real gap, gives about $0.19\ \mathrm{eV^{-1}}$. The equation of motion was integrated in time with energies and velocities from this matrix, for $a=0.018$, $0.1$, $0.5$ and $1$ and for two different forces. The ratio $\bar v/\bar v_{\rm par}$ agreed with $1/\sqrt{1+a}$ to within $10^{-7}$ in every case.

### (c) The peak velocity

Differentiate the Kane dispersion with respect to $p$:

$$(1+2\alpha E)\frac{dE}{dp}=\frac pm,\qquad
v=\frac{p}{m(1+2\alpha E)}.$$

To see that $v$ is largest at the end of the flight, square it and use $p^2=2mE(1+\alpha E)$. Since $4\alpha E(1+\alpha E)=(1+2\alpha E)^2-1$,

$$v^2=\frac{2E(1+\alpha E)}{m(1+2\alpha E)^2}
=\frac1{2m\alpha}\left[1-\frac1{(1+2\alpha E)^2}\right],$$

which increases with $E$. At threshold,

$$v_{\rm peak}=\frac{p_0}{m(1+2a)}
=\sqrt{\frac{2\hbar\omega}{m}}\,\frac{\sqrt{1+a}}{1+2a}.$$

The first factor is the parabolic peak. For small $a$ the second factor is $(1+a/2)(1-2a)\simeq1-3a/2$, so to first order the peak falls three times as much as the mean. Their ratio is

$$\frac{\bar v}{v_{\rm peak}}
=\frac{\hbar\omega}{p_0}\,\frac{m(1+2a)}{p_0}
=\frac{m\hbar\omega(1+2a)}{2m\hbar\omega(1+a)}
=\frac{1+2a}{2(1+a)}.$$

The answer is therefore no: for $a>0$ the mean exceeds half the peak. The ratio rises from $1/2$ at $a=0$ towards $1$ at large $a$, where the velocity is nearly constant. The average over time is an average over uniformly spaced momenta. In the parabolic band $v$ is linear in $p$, which gives one half; in the Kane band the velocity curve bends over, and its average lies closer to its final value.

### (d) Numerical values

The nonparabolicity parameter is $a=0.20\times0.090=0.018$. The parabolic threshold momentum is $7.249\times10^{-26}$ kg m/s, and the Kane value is larger by $\sqrt{1.018}$:

$$p_0=7.2485\times10^{-26}\times1.00896
=7.313\times10^{-26}\ \mathrm{kg\,m/s}.$$

A field of 10 kV/cm supplies 1 meV per nanometre, so the path is $L=90$ nm in either band. The Kane period is 0.4565 ps, and

$$\bar v=\frac{90.00\ \mathrm{nm}}{0.4565\ \mathrm{ps}}
=197.2\ \mathrm{km/s}=1.972\times10^7\ \mathrm{cm/s}.$$

The parabolic mean is $1.989\times10^7$ cm/s. The reduction is

$$R_v=1-\frac1{\sqrt{1.018}}=0.89\,\%,$$

close to the first-order estimate $a/2=0.90\,\%$. The peak falls from $3.979\times10^7$ to $3.875\times10^7$ cm/s, by 2.6 %. Half the Kane peak would be $1.937\times10^7$ cm/s, which is 1.7 % below the true mean.

The effect becomes large only when $a$ is not small: the mean ratio is 0.953 at $a=0.1$, 0.816 at $a=0.5$ and 0.707 at $a=1$.

### (e) Finite emission time and other collisions

**A balance relation.** Consider a uniform steady state in which optical phonons are the only energy sink and other collisions are elastic. Let $\Gamma$ be the net rate of phonon emission per electron, emissions minus absorptions. Let $\Delta$ be the forward momentum lost in all collisions, divided by the net number of phonons emitted. The mean energy and the mean momentum are constant, so

$$eF\bar v=\Gamma\hbar\omega,\qquad eF=\Gamma\Delta.$$

Dividing the first equation by the second gives

$$\bar v=\frac{\hbar\omega}{\Delta}.$$

Ideal streaming is the case $\Delta=p_0$. With the other momentum losses unchanged, a collision that removes forward momentum without a net phonon raises $\Delta$ and lowers the velocity. For a given momentum before emission, an electron that keeps some forward momentum afterwards lowers $\Delta$ and raises the velocity.

**The scattering model.** To size these effects, use unscreened Fröhlich coupling to phonons in thermal equilibrium. With $V$ the crystal volume and $\hbar\mathbf q$ the momentum transfer, the squared matrix element for emission is

$$|M|^2=\frac{e^2\hbar\omega}{2\epsilon_0Vq^2}
\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)(N+1),\qquad
N=\frac1{e^{\hbar\omega/k_BT_L}-1},$$

where $T_L$ is the lattice temperature. The overlap of the Bloch functions is set to one. The golden rule is

$$W=\frac{2\pi}{\hbar}\int\frac{V\,d^3p'}{(2\pi\hbar)^3}\,|M|^2\,
\delta\big(E(p')-E'\big),\qquad E'=E-\hbar\omega.$$

With $\mu$ the cosine of the scattering angle, $\hbar^2q^2=p^2+p'^2-2pp'\mu$, and the angular integral is

$$\int_{-1}^{1}\frac{d\mu}{p^2+p'^2-2pp'\mu}
=\frac1{pp'}\ln\frac{p+p'}{|p-p'|}.$$

The energy delta function contributes $p'^2/(dE/dp')=mp'(1+2\alpha E')$. Collecting factors, with $P=\sqrt{2m\hbar\omega}$,

$$W=\alpha_F\,\omega(N+1)(1+2\alpha E')\,\frac Pp\,\ln\frac{p+p'}{|p-p'|},$$

$$\alpha_F=\frac{e^2}{4\pi\epsilon_0\hbar}
\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)\sqrt{\frac m{2\hbar\omega}}.$$

For absorption, replace $N+1$ by $N$ and $E'$ by $E+\hbar\omega$. Rough dielectric constants $\epsilon_\infty=5.3$ and $\epsilon_s=9.0$ give $\alpha_F=0.427$.

A three-dimensional Monte Carlo calculation with these rates, in the same Kane band and at the same 10 kV/cm, gives the following results. The quoted uncertainties are statistical, and the run is short and uses a fixed time step. Continuous-time flights over five times as many periods move the first two rows by about 0.001 or less, but shift the elastic row to 0.798 and 1.253 and the 300 K row to 0.616 and 1.623. The last digit of those two rows is therefore not converged, and the percentages derived from them below are good to about one point.

| Case | $\bar v$ / ideal Kane value | $\Delta/p_0$ |
|---|---:|---:|
| coupling × 30, 0 K | 1.006 ± 0.001 | 0.994 |
| 77 K | 1.059 ± 0.002 | 0.944 |
| 77 K, elastic collisions added | 0.794 ± 0.003 | 1.262 |
| 300 K | 0.614 ± 0.004 | 1.637 |

In each row the product of the two entries is 1 to within 1 %, as the balance relation requires; the small remainder comes from the change in stored energy and momentum over a run of finite length. The first row approaches ideal streaming because emission is made very fast.

**Why the 77 K velocity exceeds the ideal value.** The mean energy at emission is 102.8 meV, so an electron overshoots the threshold by 12.8 meV on average and keeps that energy afterwards. Treat every emission as if it occurred at this mean energy. The dispersion gives $p=1.080P$ before emission and $p'=0.378P$ after it. The scattering probability is proportional to $1/(1-\beta\mu)$ with

$$\beta=\frac{2pp'}{p^2+p'^2}=0.623.$$

Writing $\Lambda=\ln[(1+\beta)/(1-\beta)]=1.46$, the required averages are

$$\langle\mu\rangle=\frac1\beta-\frac2\Lambda=0.235,\qquad
\langle\mu^2\rangle=\frac{\langle\mu\rangle}\beta=0.377.$$

The electron therefore starts its next flight with transverse momentum squared of about $p'^2(1-0.377)=0.089P^2$, neglecting the small tilt of the earlier momentum. The force does not change this component. At the next emission the forward momentum is then

$$\sqrt{1.080^2-0.089}\,P=1.04P.$$

The momentum kept after emission is $0.235\times0.378P=0.089P$ along the old direction, or about $0.085P$ along the force. Thus $\Delta\simeq(1.04-0.085)P\simeq0.95P$, or $0.94p_0$, in agreement with the table. Overshoot alone would raise $\Delta$, but the transverse energy and the forward landing outweigh it here.

**What interrupts the flight.** The elastic case assumes isotropic scattering with a residual mobility of 5000 cm²/Vs, a chosen value. The corresponding time is $\tau=m\mu_r/e=0.569$ ps, where $\mu_r$ is that mobility. An ideal flight of 0.4565 ps then contains on average $0.4565/0.569=0.80$ elastic collisions, so it is not ballistic.

At 300 K the absorption rate integrated along one ideal flight gives 1.67 events; at 77 K it gives $7\times10^{-5}$. Streaming at this field is therefore already lost at room temperature through phonon absorption alone.

A stronger field does not simply restore it. The number of absorptions along an ideal flight is proportional to $T$, hence to $1/F$. The overshoot, however, grows. Just above threshold $p'$ is small, and the logarithm in $W$ is approximately $2p'/p$, so $W\propto\sqrt{E-\hbar\omega}$. The excess energy grows as $Ft$, and emission becomes likely when

$$\int W\,dt\propto F^{1/2}t^{3/2}\sim1.$$

This gives $t\propto F^{-1/3}$ and an excess energy proportional to $Ft\propto F^{2/3}$. At 50 kV/cm the absorptions would fall to about 0.33 per flight, but this leading-order scaling suggests an excess of several tens of meV, no longer small beside 90 meV.

**Comparison with real GaN devices.** The mass, phonon energy and dielectric constants are rough but typical for GaN; $\alpha$ is less certain, and $R_v$ is nearly proportional to it. The field is about 0.3 % of a rough breakdown field of 3 MV/cm, so breakdown is not the limiting issue. Power transistors work at room temperature and above, where the assumption of collision-free flight fails: in this model at 10 kV/cm, going to 300 K lowers the velocity to 61 % of the ideal value. That percentage depends on the field and should not be carried over to the much stronger fields inside a power transistor. Density matters too. If the electrons fill a cylinder in momentum space of length $p_0$, with the mean square transverse momentum of the 77 K calculation, the estimated state occupation is 0.007 at $10^{16}$ cm⁻³. A transistor channel with roughly $10^{19}$ cm⁻³ would need an occupation near 7 in the same cylinder, which the exclusion principle forbids. The dilute streaming distribution cannot describe such a channel.

**Does the Kane correction matter?** Since $\bar v$ depends on $m(1+a)$, a mass larger by 1.8 % would produce the same reduction as the nonparabolicity. A 5 % heavier mass would lower $\bar v$ by 2.4 %. The collisional width, estimated as $\hbar W$ at the mean emission energy, is 26 meV, so even the sharp threshold is an idealization. For these parameters the 0.89 % reduction is a well-defined difference between two ideal models, but it is smaller than each departure found at the actual coupling: +6 % at 77 K, −21 % with the assumed elastic scattering, and −39 % at 300 K. Those calculations all use the Kane band, so they do not by themselves give the nonparabolic reduction once streaming has broken down. It is not fixed at 0.89 %: setting $\alpha=0$ in the same scattering model at 10 kV/cm gives a difference of about 1.3 % at 77 K and about 3 % at 300 K, still well below the departures from ideal streaming at those temperatures. They also omit screening, phonons driven out of equilibrium, other valleys, and the detailed energy and angle dependence of acoustic and impurity scattering. The values for the ideal model and for the table are in the numerical output below.

## Values computed for the example and the checks

```
phonon energy: 90.0 meV
band-edge mass: 0.20 electron masses
alpha: 0.20 1/eV
a = alpha*phonon energy: 0.0180
field: 10.0 kV/cm
threshold momentum, parabolic: 7.2485e-26 kg m/s
threshold momentum, Kane: 7.3135e-26 kg m/s
threshold wave number, Kane: 0.6935 1/nm
period, parabolic: 0.4524 ps
period, Kane: 0.4565 ps
path per period, both bands: 90.00 nm
mean velocity, parabolic: 1.9893e+07 cm/s
mean velocity, Kane: 1.9716e+07 cm/s
mean velocity, Kane: 197.16 km/s
reduction of mean: 0.888 %
first-order estimate a/2: 0.900 %
peak velocity, parabolic: 3.9786e+07 cm/s
peak velocity, Kane: 3.8748e+07 cm/s
reduction of peak: 2.610 %
mean/peak, Kane: 0.50884
a=0.1: mean ratio 0.9535, peak ratio 0.8740
a=0.5: mean ratio 0.8165, peak ratio 0.6124
a=1.0: mean ratio 0.7071, peak ratio 0.4714
dielectric constants: 5.3 (high), 9.0 (static)
Froehlich coupling: 0.427
MC 30x coupling, 0 K: v = 1.984e+07 cm/s
  v/ideal Kane = 1.006 +- 0.001
  momentum loss per net phonon/p0 = 0.994
MC 77 K: v = 2.088e+07 cm/s
  v/ideal Kane = 1.059 +- 0.002
  momentum loss per net phonon/p0 = 0.944
MC 77 K + elastic: v = 1.565e+07 cm/s
  v/ideal Kane = 0.794 +- 0.003
  momentum loss per net phonon/p0 = 1.262
MC 300 K: v = 1.210e+07 cm/s
  v/ideal Kane = 0.614 +- 0.004
  momentum loss per net phonon/p0 = 1.637
mean energy at emission, 77 K: 102.8 meV
residual mobility assumed: 5000 cm2/Vs
elastic scattering time: 0.569 ps
absorptions per flight, 77 K: 6.8e-05
absorptions per flight, 300 K: 1.67
hbar*emission rate at that energy: 26.1 meV
electron density assumed: 1.0e+16 cm^-3
estimated state occupation, 77 K: 0.0071
velocity drop for 5 % heavier mass: 2.41 %
mass rise equal to Kane effect: 1.80 %
field / rough 3 MV/cm breakdown: 0.0033
```
